**Schottky pinning factor: formula against a numerical Poisson solution**

The program examines the barrier Φ_B = S(Φ_M − χ) + (1 − S)Φ_CNL with S = 1/(1 + q²δD/ε_i), together with its extension by depletion charge. Here Φ_M is the metal work function, χ the electron affinity, Φ_CNL the depth of the neutrality level below the conduction band, D the surface-state density, and δ and ε_i the thickness and permittivity of the gap. The reference is a finite-difference Poisson solution with mobile electrons and holes and Fermi-occupied surface states, which uses neither S nor the depletion approximation. The program asserts that barriers from the depletion-corrected formula agree with this solution within 0.3 meV, and local slopes within 0.001, for several metals, state densities, dopings and gap thicknesses. It also asserts that the surface charge is linear in the barrier, that the total charge vanishes, that the depletion charge follows its formula within 0.2 percent, and that a thicker gap at fixed D lowers the slope. For the main parameters the output gives S = 0.356, while the barriers of four metals follow a line of slope 0.351. At Φ_M = 5.0 eV, depletion lowers the barrier by 14.7 meV to 0.792 eV.

## Verification by program

```python
# Result under test: the Schottky barrier phi_B of a metal / thin gap /
# n-type semiconductor contact with a constant density D of surface states:
#   phi_B = S (phi_M - chi) + (1 - S) phi_CNL,  S = 1/(1 + q^2 gap D/eps_i),
# and its extension by depletion charge, whose local slope is
#   d phi_B/d phi_M = 1/(1 + q^2 gap D/eps_i + gap eps_s/(eps_i W)).
# phi_M: metal work function; chi: electron affinity; phi_CNL: depth of the
# neutrality level below E_C; W: depletion width; xi: bulk E_C - E_F.
# Energies are in eV, all other quantities in SI; D is per m^2 and per eV,
# so q^2 D (D per joule) becomes q*D here.
# Reference: finite-difference Poisson equation with mobile carriers and
# Fermi-occupied surface states, without the depletion approximation.
import numpy as np
from scipy.constants import e as q, k, epsilon_0
from scipy.linalg import solve_banded

T = 300.0
kT = k * T / q
chi, Eg, cnl = 4.0, 1.1, 0.7
eps_i, eps_s = 2 * epsilon_0, 12 * epsilon_0
Nc = Nv = 2e25
GAP, DOS, ND = 0.5e-9, 4e17, 1e23
nodes, weights = np.polynomial.legendre.leggauss(100)


def surface_charge(barrier, D):
    """Donor-like states below neutrality level, acceptor-like above it."""
    fermi, neutral = Eg - barrier, Eg - cnl      # heights above E_V
    low = neutral * (nodes + 1) / 2
    high = neutral + cnl * (nodes + 1) / 2
    empty = 1 / (1 + np.exp((fermi - low) / kT))
    filled = 1 / (1 + np.exp((high - fermi) / kT))
    donors = neutral / 2 * np.dot(weights, empty)
    acceptors = cnl / 2 * np.dot(weights, filled)
    return q * D * (donors - acceptors)


def poisson(phi_m, D=DOS, gap=GAP, nd=ND):
    """Return barrier, metal charge, surface charge, semiconductor charge."""
    xi = kT * np.log(Nc / nd)
    debye = np.sqrt(eps_s * kT / (q * nd))
    m = 10
    depth = np.linspace(0, 25 * debye, 2001)
    x = np.concatenate([np.linspace(0, gap, m + 1), gap + depth[1:]])
    h = np.diff(x)
    c = np.where(np.arange(len(h)) < m, eps_i, eps_s) / h
    vol = np.zeros(len(x))
    vol[m:-1] += h[m:] / 2
    vol[m + 1:] += h[m:] / 2
    # U is the local vacuum level measured from the Fermi level
    bend = cnl - xi
    width = debye * np.sqrt(2 * bend / kT)
    U = np.empty(len(x))
    U[m:] = chi + xi + bend * np.clip(1 - depth / width, 0, None) ** 2
    U[:m + 1] = np.linspace(phi_m, U[m], m + 1)
    converged = False
    for _ in range(300):
        ec = U - chi
        n = Nc * np.exp(-ec / kT)
        p = Nv * np.exp(-(Eg - ec) / kT)
        rho = q * (nd - n + p)
        flux = c * np.diff(U)
        res = np.diff(flux) - (rho * vol)[1:-1]
        res[m - 1] -= surface_charge(ec[m], D)
        diag = -(c[1:] + c[:-1]) - (q * (n + p) / kT * vol)[1:-1]
        diag[m - 1] -= q * D
        bands = np.zeros((3, len(diag)))
        bands[0, 1:] = c[1:-1]
        bands[1] = diag
        bands[2, :-1] = c[1:-1]
        step = solve_banded((1, 1), bands, -res)
        largest = np.max(np.abs(step))
        U[1:-1] += step * min(1.0, 0.1 / largest) if largest > 0 else 0
        if largest < 1e-9:
            converged = True
            break
    assert converged
    barrier = U[m] - chi
    q_metal = eps_i * (U[1] - U[0]) / (x[1] - x[0])
    n = Nc * np.exp(-(U - chi) / kT)
    p = Nv * np.exp(-(Eg - U + chi) / kT)
    q_semi = np.sum(q * (nd - n + p) * vol)
    return barrier, q_metal, surface_charge(barrier, D), q_semi


def pinning(D=DOS, gap=GAP):
    return 1 / (1 + q * gap * D / eps_i)


def linear_barrier(phi_m, D=DOS, gap=GAP):
    S = pinning(D, gap)
    return S * (phi_m - chi) + (1 - S) * cnl


def full_formula(phi_m, D=DOS, gap=GAP, nd=ND):
    """Return barrier, local slope, depletion charge, depletion width."""
    offset = kT * np.log(Nc / nd) + kT
    B = pinning(D, gap) * gap * np.sqrt(2 * q * eps_s * nd) / eps_i
    y = -B / 2 + np.sqrt(B**2 / 4 + linear_barrier(phi_m, D, gap) - offset)
    charge = np.sqrt(2 * q * eps_s * nd) * y
    W = charge / (q * nd)
    slope = 1 / (1 + q * gap * D / eps_i + gap * eps_s / (eps_i * W))
    return y**2 + offset, slope, charge, W


def check(phi_m, **case):
    """Compare barrier and slope with the Poisson solution."""
    ref = poisson(phi_m, **case)[0]
    d = 0.01
    ref_slope = (poisson(phi_m + d, **case)[0]
                 - poisson(phi_m - d, **case)[0]) / (2 * d)
    barrier, slope = full_formula(phi_m, **case)[:2]
    assert abs(barrier - ref) < 3e-4, (case, barrier, ref)
    assert abs(slope - ref_slope) < 1e-3, (case, slope, ref_slope)
    return barrier, ref, slope, ref_slope


# Thermal smearing leaves the surface charge linear in the barrier
for b in (0.4, 0.6, 0.7, 0.8):
    assert abs(surface_charge(b, DOS) / (q * DOS) - (b - cnl)) < 1e-6

S = pinning()
print(f"temperature {T:.0f} K, kT = {kT:.5f} eV")
print(f"affinity {chi} eV, band gap {Eg} eV, neutrality depth {cnl} eV")
print(f"relative permittivity: gap {eps_i/epsilon_0:.0f}, "
      f"semiconductor {eps_s/epsilon_0:.0f}")
print(f"gap thickness {GAP*1e9:.1f} nm, D = {DOS/1e4:.1e} /cm^2/eV")
print(f"doping {ND/1e6:.1e} /cm^3, Nc = Nv = {Nc/1e6:.1e} /cm^3")
print(f"bulk E_C - E_F = {kT*np.log(Nc/ND):.4f} eV")
print(f"q^2 gap D/eps_i = {q*GAP*DOS/eps_i:.4f}, S = {S:.4f}")
print(f"D giving S = 1/2: {eps_i/(q*GAP)/1e4:.3e} /cm^2/eV")

print("Barriers in eV: phi_M, Schottky-Mott, no depletion, full, Poisson")
metals = np.array([4.4, 4.6, 4.8, 5.0])
reference = []
for w in metals:
    full, ref, _, _ = check(w)
    reference.append(ref)
    print(f"  {w:.1f}  {w-chi:.4f}  {linear_barrier(w):.4f}  "
          f"{full:.4f}  {ref:.4f}")
fit = np.polyfit(metals, reference, 1)[0]
print(f"straight-line slope of the Poisson barriers = {fit:.4f}")

w = metals[-1]
barrier, q_metal, q_surface, q_semi = poisson(w)
full, slope, q_depletion, W = full_formula(w)
drop = w - chi - barrier
assert abs(q_metal + q_surface + q_semi) < 1e-6 * abs(q_metal)
assert abs(q_semi / q_depletion - 1) < 2e-3
assert abs(drop + GAP * q_metal / eps_i) < 1e-7
print(f"Details for phi_M = {w:.1f} eV (charges from Poisson, uC/cm^2)")
print(f"  metal {q_metal*100:.4f}, surface states {q_surface*100:.4f}, "
      f"semiconductor {q_semi*100:.4f}")
print(f"  depletion-formula charge = {q_depletion*100:.4f} uC/cm^2")
print(f"  energy drop across gap = {drop:.4f} eV")
print(f"  field magnitude in gap = {drop/(GAP*1e9):.4f} V/nm")
print(f"  depletion width = {W*1e9:.2f} nm")
print(f"  gap eps_s/(eps_i W) = {GAP*eps_s/(eps_i*W):.4f}")
print(f"  barrier shift by depletion = "
      f"{(full-linear_barrier(w))*1000:.2f} meV")
print(f"  capacitances in uF/cm^2: gap {eps_i/GAP*100:.3f}, "
      f"states {q*DOS*100:.3f}, depletion {eps_s/W*100:.4f}")

print("D scan at phi_M = 4.6 eV: D (/cm^2/eV), S, barrier (eV), "
      "slope, Poisson slope")
for D in (0.0, 1e17, 4e17, 4e18):
    b, ref, s, rs = check(4.6, D=D)
    print(f"  {D/1e4:.1e}  {pinning(D):.4f}  {b:.4f}  {s:.4f}  {rs:.4f}")

print("Doping scan at phi_M = 5.0 eV: N_d (/cm^3), barrier (eV), "
      "shift (meV), slope, Poisson slope")
for nd in (1e22, 1e23, 1e24):
    b, ref, s, rs = check(5.0, nd=nd)
    print(f"  {nd/1e6:.0e}  {b:.4f}  {(b-linear_barrier(5.0))*1000:.2f}  "
          f"{s:.4f}  {rs:.4f}")

print("Gap scan at phi_M = 5.0 eV, fixed D: gap (nm), S, barrier (eV), "
      "slope, Poisson slope")
gap_slopes = []
for gap in (0.25e-9, 0.5e-9, 1.0e-9):
    b, ref, s, rs = check(5.0, gap=gap)
    gap_slopes.append(rs)
    print(f"  {gap*1e9:.2f}  {pinning(gap=gap):.4f}  {b:.4f}  "
          f"{s:.4f}  {rs:.4f}")
assert gap_slopes[0] > gap_slopes[1] > gap_slopes[2]
print("all good")
```

It prints:

```
temperature 300 K, kT = 0.02585 eV
affinity 4.0 eV, band gap 1.1 eV, neutrality depth 0.7 eV
relative permittivity: gap 2, semiconductor 12
gap thickness 0.5 nm, D = 4.0e+13 /cm^2/eV
doping 1.0e+17 /cm^3, Nc = Nv = 2.0e+19 /cm^3
bulk E_C - E_F = 0.1370 eV
q^2 gap D/eps_i = 1.8095, S = 0.3559
D giving S = 1/2: 2.211e+13 /cm^2/eV
Barriers in eV: phi_M, Schottky-Mott, no depletion, full, Poisson
  4.4  0.4000  0.5932  0.5812  0.5812
  4.6  0.6000  0.6644  0.6514  0.6514
  4.8  0.8000  0.7356  0.7217  0.7217
  5.0  1.0000  0.8068  0.7921  0.7921
straight-line slope of the Poisson barriers = 0.3514
Details for phi_M = 5.0 eV (charges from Poisson, uC/cm^2)
  metal -0.7364, surface states 0.5900, semiconductor 0.1464
  depletion-formula charge = 0.1464 uC/cm^2
  energy drop across gap = 0.2079 eV
  field magnitude in gap = 0.4159 V/nm
  depletion width = 91.36 nm
  gap eps_s/(eps_i W) = 0.0328
  barrier shift by depletion = -14.71 meV
  capacitances in uF/cm^2: gap 3.542, states 6.409, depletion 0.1163
D scan at phi_M = 4.6 eV: D (/cm^2/eV), S, barrier (eV), slope, Poisson slope
  0.0e+00  1.0000  0.5669  0.9606  0.9606
  1.0e+13  0.6885  0.6072  0.6705  0.6705
  4.0e+13  0.3559  0.6514  0.3513  0.3513
  4.0e+14  0.0524  0.6928  0.0523  0.0523
Doping scan at phi_M = 5.0 eV: N_d (/cm^3), barrier (eV), shift (meV), slope, Poisson slope
  1e+16  0.8023  -4.47  0.3546  0.3545
  1e+17  0.7921  -14.71  0.3518  0.3518
  1e+18  0.7593  -47.49  0.3435  0.3435
Gap scan at phi_M = 5.0 eV, fixed D: gap (nm), S, barrier (eV), slope, Poisson slope
  0.25  0.5250  0.8462  0.5207  0.5207
  0.50  0.3559  0.7921  0.3518  0.3518
  1.00  0.2165  0.7477  0.2133  0.2133
all good
```
